# The Hopf Map and the Phase of a Spin Eigenstate: verification in Python

```python
"""Hopf map z -> n = z^dagger sigma z from unit spinors to unit vectors.
Results under test: every fibre is one phase circle; the +1 eigen-spinors
  chi_N = (cos(theta/2), exp(i phi) sin(theta/2))   (singular at south pole)
  chi_S = (exp(-i phi) cos(theta/2), sin(theta/2))  (singular at north pole)
obey chi_N = exp(i phi) chi_S; the winding 1 forbids a global eigen-spinor.
Application: electron on a ring of radius R, angle phi, spin splitting Delta,
  H = B (-i d/dphi)^2 - (Delta/2) n(phi).sigma,  B = 1/(2 R^2) in atomic units,
where n(phi) has fixed polar angle theta. Energies are in eV, lengths in angstrom.
"""
import numpy as np
from scipy.constants import physical_constants

rng = np.random.default_rng(7)
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)


def hopf(z):
    return np.einsum('...i,kij,...j->...k', z.conj(), sigma, z).real


def direction(theta, phi):
    theta, phi = np.broadcast_arrays(theta, phi)
    return np.stack([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)], axis=-1)


def n_sigma(n):
    return np.einsum('...k,kij->...ij', n, sigma)


def chi_north(n):
    x, y, c = n[..., 0], n[..., 1], n[..., 2]
    return np.stack([1 + c + 0j, x + 1j * y], -1) / np.sqrt(2 * (1 + c))[..., None]


def chi_south(n):
    x, y, c = n[..., 0], n[..., 1], n[..., 2]
    return np.stack([x - 1j * y, 1 - c + 0j], -1) / np.sqrt(2 * (1 - c))[..., None]


def inner(u, v):
    return np.sum(u.conj() * v, axis=-1)


def loop_phase(spinors):
    return np.sum(np.angle(inner(spinors, np.roll(spinors, -1, axis=0))))


def winding(g):
    w = np.sum(np.angle(np.roll(g, -1) / g)) / (2 * np.pi)
    assert abs(w - round(w)) < 1e-9
    return int(round(w))


# Fibres: compare random spinors with independently diagonalized n.sigma.
z = rng.normal(size=(200, 2)) + 1j * rng.normal(size=(200, 2))
z /= np.linalg.norm(z, axis=1)[:, None]
n = hopf(z)
assert np.allclose(np.linalg.norm(n, axis=1), 1, atol=1e-12)
projector = np.einsum('ai,aj->aij', z, z.conj())
assert np.allclose(projector, (np.eye(2) + n_sigma(n)) / 2, atol=1e-12)
top = np.linalg.eigh(n_sigma(n))[1][:, :, 1]
assert np.allclose(hopf(top), n, atol=1e-12)
fibre_error = np.max(np.abs(top - inner(z, top)[:, None] * z))
assert fibre_error < 1e-12
overlap = np.abs(z.conj() @ z.T)**2
assert np.allclose(overlap, (1 + n @ n.T) / 2, atol=1e-12)

# Patches: eigen-equation, angular forms and transition factor.
th, ph = np.arccos(n[:, 2]), np.arctan2(n[:, 1], n[:, 0])
north, south = chi_north(n), chi_south(n)
for chi in (north, south):
    assert np.allclose(np.einsum('aij,aj->ai', n_sigma(n), chi), chi, atol=1e-10)
    assert np.allclose(hopf(chi), n, atol=1e-10)
angular_n = np.stack([np.cos(th / 2), np.exp(1j * ph) * np.sin(th / 2)], -1)
angular_s = np.stack([np.exp(-1j * ph) * np.cos(th / 2), np.sin(th / 2)], -1)
assert np.allclose(north, angular_n, atol=1e-10)
assert np.allclose(south, angular_s, atol=1e-10)
assert np.allclose(inner(south, north), np.exp(1j * ph), atol=1e-10)

example = np.array([0.8, 0.6j])
n_ex = hopf(example)
north_ex, south_ex = chi_north(n_ex), chi_south(n_ex)
print("Example spinor (dimensionless):", example)
print("Its unit vector n (dimensionless):", np.round(n_ex, 6) + 0.0)
print("North-patch spinor:", np.round(north_ex, 6) + 0.0)
print("South-patch spinor:", np.round(south_ex, 6) + 0.0)
print(f"Relative phase north/south: "
      f"{np.degrees(np.angle(inner(south_ex, north_ex))):.4f} degree")
print(f"Largest fibre mismatch, {len(z)} random spinors: {fibre_error:.1e}")

# Direction-dependent limit of each patch at its excluded pole.
jumps = {}
for name, chi in (("north", chi_north), ("south", chi_south)):
    for polar in (1, 179):
        pair = chi(direction(np.radians(polar), np.array([0, np.pi])))
        jumps[name, polar] = np.linalg.norm(pair[0] - pair[1])
        print(f"Jump of {name} patch, phi 0 to 180 degree, at theta "
              f"{polar} degree: {jumps[name, polar]:.5f}")
assert jumps["north", 1] < 0.02 and jumps["south", 179] < 0.02
assert jumps["north", 179] > 1.99 and jumps["south", 1] > 1.99

# A normalized projected fixed spinor: find the windings on both sides of its hole.
phi_loop = 2 * np.pi * np.arange(4000) / 4000
fixed_theta, fixed_phi = np.radians(70), np.radians(20)
m_dir = direction(fixed_theta, fixed_phi)
fixed = chi_north(m_dir)
hole_norm = np.linalg.norm((fixed - n_sigma(m_dir) @ fixed) / 2)
assert hole_norm < 1e-12
print(f"Fixed spinor direction: theta {np.degrees(fixed_theta):.0f}, "
      f"phi {np.degrees(fixed_phi):.0f} degree")
print(f"Hole of its projection: theta {180 - np.degrees(fixed_theta):.0f}, "
      f"phi {180 + np.degrees(fixed_phi):.0f} degree")
windings = []
for polar in (60, 150):
    ring = direction(np.radians(polar), phi_loop)
    section = (fixed + n_sigma(ring) @ fixed) / 2
    section /= np.linalg.norm(section, axis=1)[:, None]
    pair = (winding(inner(chi_north(ring), section)),
            winding(inner(chi_south(ring), section)))
    windings.append(pair)
    print(f"Windings (g_N, g_S) at theta {polar} degree: {pair}")
assert windings == [(0, 1), (-1, 0)]

# Connection around a latitude and total flux from arbitrary eigenvector phases.
theta = np.radians(60)
ring = direction(theta, phi_loop)
phase_n, phase_s = loop_phase(chi_north(ring)), loop_phase(chi_south(ring))
assert abs(phase_n - 2 * np.pi * np.sin(theta / 2)**2) < 1e-4
assert abs(phase_s + 2 * np.pi * np.cos(theta / 2)**2) < 1e-4
print(f"Loop phase at theta 60 degree, north patch: {phase_n:.5f} rad")
print(f"Loop phase at theta 60 degree, south patch: {phase_s:.5f} rad")
print(f"Difference of loop phases: {phase_n - phase_s:.5f} rad")
mesh = direction(np.linspace(0, np.pi, 31)[:, None],
                 (2 * np.pi * np.arange(40) / 40)[None, :])
vec = np.linalg.eigh(n_sigma(mesh))[1][..., 1]
vec = vec * np.exp(2j * np.pi * rng.random(vec.shape[:2]))[..., None]
p, q = vec[:-1], vec[1:]
q_next, p_next = np.roll(q, -1, axis=1), np.roll(p, -1, axis=1)
flux = np.angle(inner(p, q) * inner(q, q_next)
                * inner(q_next, p_next) * inner(p_next, p))
cap_flux = np.sum(flux[:10])
assert abs(cap_flux - np.pi * (1 - np.cos(theta))) < 0.01  # mesh error
chern = np.sum(flux) / (2 * np.pi)
assert abs(chern - 1) < 1e-9
print(f"Flux through cap up to theta 60 degree (mesh): {cap_flux:.4f} rad")
print(f"Total flux / (2 pi): {chern:.6f}")

# Ring: full two-component Hamiltonian on a Fourier grid.
hartree = physical_constants["Hartree energy in eV"][0]
bohr = physical_constants["Bohr radius"][0] * 1e10
radius, delta = 10.0, 2.0
B = hartree / (2 * (radius / bohr)**2)
size = 41
grid = 2 * np.pi * np.arange(size) / size
modes = np.arange(size) - size // 2
fourier = np.exp(1j * np.outer(grid, modes)) / np.sqrt(size)
kinetic = B * (fourier * modes**2) @ fourier.conj().T


def full_hamiltonian(polar, splitting):
    texture = direction(polar, grid)
    H = np.kron(np.eye(2), kinetic)
    for k in range(3):
        H = H - splitting / 2 * np.kron(sigma[k], np.diag(texture[:, k]))
    return H


def projected_levels(chi):
    spinor = chi(direction(theta, grid))
    embed = np.vstack([np.diag(spinor[:, 0]), np.diag(spinor[:, 1])])
    return np.linalg.eigvalsh(embed.conj().T @ full_hamiltonian(theta, delta)
                              @ embed)[:4]


m = np.array([0, -1, 1, -2])
geometric = B * ((m + np.sin(theta / 2)**2)**2 + np.sin(theta)**2 / 4)
adiabatic = -delta / 2 + geometric
levels_n, levels_s = projected_levels(chi_north), projected_levels(chi_south)
assert np.allclose(levels_n, adiabatic, atol=1e-10)
assert np.allclose(levels_s, adiabatic, atol=1e-10)


def second_order(splitting):
    return -(B * (2 * m + 1) * np.sin(theta))**2 / (4 * splitting)


full = np.linalg.eigvalsh(full_hamiltonian(theta, delta))[:4]
full_double = np.linalg.eigvalsh(full_hamiltonian(theta, 2 * delta))[:4]
rest = full - adiabatic - second_order(delta)
rest_double = full_double + delta - geometric - second_order(2 * delta)
# The remainder must start at inverse-square order in the spin splitting.
assert np.all(np.abs(rest / rest_double - 4) < 0.2)
assert np.all(np.abs(rest) < 0.1 * np.abs(second_order(delta)))

gap = full[1] - full[0]
assert abs(gap / (B * np.cos(theta)) - 1) < (B / delta)**2
planar = np.linalg.eigvalsh(full_hamiltonian(np.pi / 2, delta))[:2]
assert abs(planar[1] - planar[0]) < 1e-10

print(f"Ring radius R: {radius:.1f} angstrom")
print(f"Spin splitting Delta: {delta:.1f} eV")
print(f"Texture polar angle theta: {np.degrees(theta):.0f} degree")
print(f"Rotational energy B: {B:.6f} eV")
for i, number in enumerate(m):
    print(f"m={number:2d}, south m'={number + 1:2d}: projected N "
          f"{levels_n[i]:.6f}, S {levels_s[i]:.6f} eV")
    print(f"  full {full[i]:.6f} eV, second-order shift "
          f"{second_order(delta)[i]:.6f} eV, rest {rest[i]:.2e} eV")
print(f"Predicted lowest splitting B cos(theta): {B * np.cos(theta):.6f} eV")
print(f"Full lowest splitting: {gap:.6f} eV = {gap / hartree:.4e} hartree")
print(f"Full lowest splitting at theta 90 degree: "
      f"{abs(planar[1] - planar[0]):.1e} eV")
print("success")
```

It prints:

```
Example spinor (dimensionless): [0.8+0.j  0. +0.6j]
Its unit vector n (dimensionless): [0.   0.96 0.28]
North-patch spinor: [0.8+0.j  0. +0.6j]
South-patch spinor: [0. -0.8j 0.6+0.j ]
Relative phase north/south: 90.0000 degree
Largest fibre mismatch, 200 random spinors: 4.6e-16
Jump of north patch, phi 0 to 180 degree, at theta 1 degree: 0.01745
Jump of north patch, phi 0 to 180 degree, at theta 179 degree: 1.99992
Jump of south patch, phi 0 to 180 degree, at theta 1 degree: 1.99992
Jump of south patch, phi 0 to 180 degree, at theta 179 degree: 0.01745
Fixed spinor direction: theta 70, phi 20 degree
Hole of its projection: theta 110, phi 200 degree
Windings (g_N, g_S) at theta 60 degree: (0, 1)
Windings (g_N, g_S) at theta 150 degree: (-1, 0)
Loop phase at theta 60 degree, north patch: 1.57080 rad
Loop phase at theta 60 degree, south patch: -4.71239 rad
Difference of loop phases: 6.28319 rad
Flux through cap up to theta 60 degree (mesh): 1.5684 rad
Total flux / (2 pi): 1.000000
Ring radius R: 10.0 angstrom
Spin splitting Delta: 2.0 eV
Texture polar angle theta: 60 degree
Rotational energy B: 0.038100 eV
m= 0, south m'= 1: projected N -0.990475, S -0.990475 eV
  full -0.990610 eV, second-order shift -0.000136 eV, rest 1.29e-06 eV
m=-1, south m'= 0: projected N -0.971425, S -0.971425 eV
  full -0.971563 eV, second-order shift -0.000136 eV, rest -1.30e-06 eV
m= 1, south m'= 2: projected N -0.933325, S -0.933325 eV
  full -0.934515 eV, second-order shift -0.001225 eV, rest 3.47e-05 eV
m=-2, south m'=-1: projected N -0.876176, S -0.876176 eV
  full -0.877436 eV, second-order shift -0.001225 eV, rest -3.52e-05 eV
Predicted lowest splitting B cos(theta): 0.019050 eV
Full lowest splitting: 0.019047 eV = 6.9998e-04 hartree
Full lowest splitting at theta 90 degree: 4.7e-15 eV
success
```
